# Why Arrhenius Prefactor and Barrier Errors Are Correlated, and the Cure: a numerical check

```python
# Result under test: for ln k = ln A - E*x, x = 1/(kB*T), fitted by least squares
# to log rates with independent errors of equal variance s^2,
#   corr(ln A, E) = mean(x) / sqrt(mean(x)^2 + var(x)),
# and for ln k = ln k_ref - E*(x - x0) the covariance of ln k_ref and E
# vanishes only at x0 = mean(x).
# Symbols: k rate in nm/cycle, A prefactor in nm/cycle, E barrier in eV,
# x inverse thermal energy in 1/eV, x0 its reference value.
# Covariances are found from the definition: every sign pattern of errors
# +-sigma_i is equally likely, each pattern is refitted, and moments are taken.
import itertools
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq, curve_fit

kB = boltzmann / charge  # eV/K


def fit(x, y, x0=0.0, weights=None):
    """Least-squares (ln k_ref, E); y may hold several data sets as columns."""
    root_w = np.ones(len(x)) if weights is None else np.sqrt(weights)
    design = np.column_stack([np.ones(len(x)), -(x - x0)])
    scaled_y = (y.T * root_w).T
    return np.linalg.lstsq(design * root_w[:, None], scaled_y, rcond=None)[0]


def all_fits(x, mean_y, sigma, x0=0.0, weights=None):
    signs = np.array(list(itertools.product([-1.0, 1.0], repeat=len(x)))).T
    errors = signs * (np.ones(len(x)) * sigma)[:, None]
    return fit(x, mean_y[:, None] + errors, x0, weights)


def covariance(x, mean_y, sigma, x0=0.0, weights=None):
    return np.cov(all_fits(x, mean_y, sigma, x0, weights), bias=True)


def correlation(c):
    return c[0, 1] / np.sqrt(c[0, 0] * c[1, 1])


# Inputs of the example
T = np.array([520.0, 540.0, 560.0, 580.0, 600.0])
E_true, rate_mid, T_mid, s = 0.60, 0.040, 560.0, 0.05
abs_error, T_error, ceiling = 0.001, 2.0, 0.30
x = 1 / (kB * T)
x_mid = 1 / (kB * T_mid)
y = np.log(rate_mid) - E_true * (x - x_mid)
rate = np.exp(y)
n, xbar = len(x), x.mean()
d = x - xbar
S = np.sum(d**2)

# Covariance matrix and correlation of the usual parameters
C = covariance(x, y, s)
sd_lnA, sd_E = np.sqrt(np.diag(C))
rho = correlation(C)
assert np.isclose(C[1, 1], s**2 / S, rtol=1e-8)
assert np.isclose(C[0, 0], s**2 * (1 / n + xbar**2 / S), rtol=1e-8)
assert np.isclose(C[0, 1], s**2 * xbar / S, rtol=1e-8)
assert np.isclose(rho, xbar / np.sqrt(xbar**2 + S / n), rtol=1e-8)

# Correlation is independent of noise size and of equal replication
assert np.isclose(correlation(covariance(x, y, 3 * s)), rho, rtol=1e-8)
C_twice = covariance(np.tile(x, 2), np.tile(y, 2), s)
assert np.isclose(correlation(C_twice), rho, rtol=1e-8)
assert np.isclose(C_twice[1, 1], C[1, 1] / 2, rtol=1e-8)

# A wider temperature range weakens the correlation
T_wide = np.linspace(300.0, 900.0, 5)
x_wide = 1 / (kB * T_wide)
y_wide = np.log(rate_mid) - E_true * (x_wide - x_mid)
rho_wide = correlation(covariance(x_wide, y_wide, s))
rho_wide_formula = x_wide.mean() / np.sqrt(np.mean(x_wide**2))
assert np.isclose(rho_wide, rho_wide_formula, rtol=1e-8)
assert rho_wide < rho

# Reference that removes the correlation, found by root search
x_root = brentq(lambda r: covariance(x, y, s, r)[0, 1], 10, 35, xtol=1e-11)
assert np.isclose(x_root, xbar, rtol=1e-8)
C_ref = covariance(x, y, s, xbar)
sd_ref = np.sqrt(C_ref[0, 0])
assert abs(correlation(C_ref)) < 1e-8
assert np.isclose(sd_ref, s / np.sqrt(n), rtol=1e-8)
C_mid = covariance(x, y, s, x_mid)
rho_mid = correlation(C_mid)
assert np.isclose(C_mid[0, 1], s**2 * (xbar - x_mid) / S, rtol=1e-6)
T_harmonic = 1 / (kB * xbar)
assert np.isclose(T_harmonic, n / np.sum(1 / T), rtol=1e-10)

# Tilting and lifting the data: the mechanism
base, base_ref = fit(x, y), fit(x, y, xbar)
tilt = s * np.array([-1.0, 0.0, 0.0, 0.0, 1.0])
tilt_A = fit(x, y + tilt) - base
tilt_ref = fit(x, y + tilt, xbar) - base_ref
lift_A = fit(x, y + s) - base
assert np.isclose(tilt_A[0], xbar * tilt_A[1], rtol=1e-8)
assert abs(tilt_ref[0]) < 1e-10 and tilt_A[1] > 0
assert abs(lift_A[1]) < 1e-10 and np.isclose(lift_A[0], s, rtol=1e-8)

# Sum of squares around its minimum, in both sets of parameters
y_noisy = y + s * np.array([1.0, -1.0, -1.0, 1.0, 1.0])
step = np.array([0.013, -0.021])
for origin in (0.0, xbar):
    best = fit(x, y_noisy, origin)

    def squares(p):
        return np.sum((y_noisy - p[0] + p[1] * (x - origin))**2)

    excess = squares(best + step) - squares(best)
    expected = (n * (step[0] - (xbar - origin) * step[1])**2
                + S * step[1]**2)
    assert np.isclose(excess, expected, rtol=1e-8)

# The fitted line and the barrier do not depend on the reference
p_A, p_ref = fit(x, y_noisy), fit(x, y_noisy, xbar)
assert np.isclose(p_A[1], p_ref[1], rtol=1e-9)
assert np.allclose(p_A[0] - p_A[1] * x, p_ref[0] - p_ref[1] * d, atol=1e-10)

# Prediction error, with and without the covariance
predictions = {}
for T_new in (560.0, 650.0):
    x_new = 1 / (kB * T_new)
    fits = all_fits(x, y, s)
    sd_true = np.std(fits[0] - fits[1] * x_new)
    sd_naive = np.sqrt(C[0, 0] + x_new**2 * C[1, 1])
    sd_centred = np.sqrt(C_ref[0, 0] + (x_new - xbar)**2 * C_ref[1, 1])
    formula = s * np.sqrt(1 / n + (x_new - xbar)**2 / S)
    assert np.isclose(sd_true, formula, rtol=1e-7)
    assert np.isclose(sd_true, sd_centred, rtol=1e-7)
    assert sd_naive > 3 * sd_true
    predictions[T_new] = (sd_true, sd_naive)

# False compensation line traced by repeated fits of one process
cloud = all_fits(x, y, s)
compensation_slope = np.polyfit(cloud[1], cloud[0], 1)[0]
assert np.isclose(compensation_slope, xbar, rtol=1e-7)

# Constant absolute error: unequal errors of the logarithms
sigma_log = abs_error / rate
w = 1 / sigma_log**2
x_w = np.sum(w * x) / np.sum(w)
x_w_root = brentq(lambda r: covariance(x, y, sigma_log, r, w)[0, 1],
                  10, 35, xtol=1e-11)
assert np.isclose(x_w_root, x_w, rtol=1e-7)
rho_w_plain = correlation(covariance(x, y, sigma_log, xbar, w))
C_unequal = covariance(x, y, sigma_log, xbar)
rho_unequal = correlation(C_unequal)
cov_unequal = -np.sum(sigma_log**2 * d) / (n * S)
assert np.isclose(C_unequal[0, 1], cov_unequal, rtol=1e-7)
assert abs(rho_unequal) > 0.1 and abs(rho_w_plain) > 0.1


# A direct fit of the rates with constant absolute error has the same reference
def rate_model(inverse, log_ref, barrier):
    return np.exp(log_ref - barrier * (inverse - x_w))


start = [np.log(rate_mid) + 0.4, 0.55]
_, C_direct = curve_fit(rate_model, x, rate, p0=start,
                        sigma=np.full(n, abs_error), absolute_sigma=True)
assert abs(correlation(C_direct)) < 1e-3  # finite-difference Jacobian

# Shared thermometer error, equally likely +T_error and -T_error
shifted = []
for offset in (-T_error, T_error):
    y_shift = np.log(rate_mid) - E_true * (1 / (kB * (T + offset)) - x_mid)
    shifted.append(all_fits(x, y_shift, s, xbar))
C_thermo = np.cov(np.hstack(shifted), bias=True)
rho_thermo = correlation(C_thermo)
thermo_shift = (shifted[1].mean(axis=1) - shifted[0].mean(axis=1)) / 2
first_order = E_true * kB * T_error * np.array(
    [np.mean(x**2), -np.sum(d * x**2) / S])
assert np.allclose(thermo_shift, first_order, rtol=2e-3)
assert np.allclose(C_thermo, C_ref + np.outer(first_order, first_order),
                   rtol=5e-3, atol=1e-10)

# Ceiling on removal per cycle: biased barrier, unchanged noise covariance
y_ceiling = -np.log(1 / rate + 1 / ceiling)
p_ceiling = fit(x, y_ceiling, xbar)
misfit = np.max(np.abs(y_ceiling - p_ceiling[0] + p_ceiling[1] * d))
local_barrier = E_true / (1 + rate / ceiling)
assert local_barrier.min() < p_ceiling[1] < local_barrier.max()
assert np.allclose(covariance(x, y_ceiling, s, xbar), C_ref, atol=1e-10)

# Prefactor proportional to T: biased barrier, unchanged noise covariance
y_power = y + np.log(T / T_mid)
power_shift = fit(x, y_power, xbar)[1] - E_true
assert np.isclose(power_shift, kB * T_harmonic, rtol=1e-2)
assert np.allclose(covariance(x, y_power, s, xbar), C_ref, atol=1e-10)

# Mean of the logarithm of a rate with Gaussian relative error s
nodes, node_w = np.polynomial.hermite.hermgauss(20)
log_bias = np.sum(node_w * np.log1p(np.sqrt(2) * s * nodes)) / np.sqrt(np.pi)
assert np.isclose(log_bias, -s**2 / 2, rtol=1e-2)  # next term is order s^4

print(f"Input barrier: {E_true:.2f} eV")
print(f"Input rate at {T_mid:.0f} K: {rate_mid:.3f} nm/cycle")
print(f"Input error of each log rate: {s:.3f} (dimensionless)")
for Ti, xi, ki, si in zip(T, x, rate, sigma_log):
    print(f"T {Ti:.0f} K: x {xi:.3f} 1/eV, rate {ki:.4f} nm/cycle, "
          f"log error if absolute {si:.4f}")
print(f"Mean x: {xbar:.3f} 1/eV")
print(f"Sum of squared deviations of x: {S:.3f} 1/eV^2")
print(f"Root-mean-square spread of x: {np.sqrt(S / n):.3f} 1/eV")
print(f"ln(A / (1 nm/cycle)): {base[0]:.3f}")
print(f"Prefactor A: {np.exp(base[0]):.3e} nm/cycle")
print(f"Standard error of E: {sd_E:.4f} eV")
print(f"Standard error of ln A: {sd_lnA:.4f}")
print(f"One-sigma factor in A: {np.exp(sd_lnA):.3f}")
print(f"Covariance of ln A and E: {C[0, 1]:.6f} eV")
print(f"Correlation of ln A and E: {rho:.5f}")
print(f"Correlation for five points 300 to 900 K: {rho_wide:.4f}")
print(f"Decorrelating x0 from root search: {x_root:.3f} 1/eV")
print(f"Harmonic mean temperature: {T_harmonic:.2f} K")
print(f"ln k_ref at mean x (k in nm/cycle): {base_ref[0]:.4f}")
print(f"k_ref at mean x: {np.exp(base_ref[0]):.5f} nm/cycle "
      f"= {10 * np.exp(base_ref[0]):.4f} angstrom/cycle")
print(f"Standard error of ln k_ref: {sd_ref:.4f}")
print(f"Correlation at mean x is below 1e-8: {abs(correlation(C_ref)) < 1e-8}")
print(f"Correlation if referenced to {T_mid:.0f} K: {rho_mid:.4f}")
print(f"Tilt (520 K down, 600 K up by {s:.2f}): E change {tilt_A[1]:.4f} eV")
print(f"Same tilt: ln A change {tilt_A[0]:.4f}, "
      f"factor in A {np.exp(tilt_A[0]):.3f}")
print(f"Same tilt: ln k_ref change is below 1e-10: {abs(tilt_ref[0]) < 1e-10}")
print(f"Uniform lift by {s:.2f}: ln A change {lift_A[0]:.4f}")
for T_new, (sd_true, sd_naive) in predictions.items():
    print(f"Error of predicted ln k at {T_new:.0f} K: {sd_true:.4f}; "
          f"covariance dropped: {sd_naive:.4f}")
print(f"False compensation slope: {compensation_slope:.3f} 1/eV")
print(f"Absolute rate error, alternative case: {abs_error:.4f} nm/cycle")
print(f"Weighted mean x: {x_w:.3f} 1/eV, or {1 / (kB * x_w):.2f} K")
print(f"Weighted fit, correlation at plain mean x: {rho_w_plain:.4f}")
print(f"Unweighted fit, absolute errors, at mean x: {rho_unequal:.4f}")
print(f"Shared thermometer error: {T_error:.1f} K")
print(f"Its shift of ln k_ref: {thermo_shift[0]:.4f}")
print(f"Its shift of E: {thermo_shift[1]:.4f} eV")
print(f"Correlation at mean x with thermometer error: {rho_thermo:.4f}")
print(f"Ceiling on removal: {ceiling:.2f} nm/cycle")
print(f"Fitted barrier with ceiling: {p_ceiling[1]:.4f} eV")
print(f"Barrier shift from ceiling: {p_ceiling[1] - E_true:.4f} eV")
print(f"Largest log misfit from ceiling: {misfit:.4f}")
print(f"Barrier shift from prefactor proportional to T: {power_shift:.4f} eV")
print(f"Bias of mean log rate from {100 * s:.0f}% rate noise: {log_bias:.5f}")
print("PASS")
```

Output:

```
Input barrier: 0.60 eV
Input rate at 560 K: 0.040 nm/cycle
Input error of each log rate: 0.050 (dimensionless)
T 520 K: x 22.316 1/eV, rate 0.0154 nm/cycle, log error if absolute 0.0651
T 540 K: x 21.490 1/eV, rate 0.0252 nm/cycle, log error if absolute 0.0396
T 560 K: x 20.722 1/eV, rate 0.0400 nm/cycle, log error if absolute 0.0250
T 580 K: x 20.008 1/eV, rate 0.0614 nm/cycle, log error if absolute 0.0163
T 600 K: x 19.341 1/eV, rate 0.0916 nm/cycle, log error if absolute 0.0109
Mean x: 20.775 1/eV
Sum of squared deviations of x: 5.535 1/eV^2
Root-mean-square spread of x: 1.052 1/eV
ln(A / (1 nm/cycle)): 9.215
Prefactor A: 1.004e+04 nm/cycle
Standard error of E: 0.0213 eV
Standard error of ln A: 0.4421
One-sigma factor in A: 1.556
Covariance of ln A and E: 0.009384 eV
Correlation of ln A and E: 0.99872
Correlation for five points 300 to 900 K: 0.9251
Decorrelating x0 from root search: 20.775 1/eV
Harmonic mean temperature: 558.57 K
ln k_ref at mean x (k in nm/cycle): -3.2507
k_ref at mean x: 0.03875 nm/cycle = 0.3875 angstrom/cycle
Standard error of ln k_ref: 0.0224
Correlation at mean x is below 1e-8: True
Correlation if referenced to 560 K: 0.0504
Tilt (520 K down, 600 K up by 0.05): E change 0.0269 eV
Same tilt: ln A change 0.5584, factor in A 1.748
Same tilt: ln k_ref change is below 1e-10: True
Uniform lift by 0.05: ln A change 0.0500
Error of predicted ln k at 560 K: 0.0224; covariance dropped: 0.6240
Error of predicted ln k at 650 K: 0.0660; covariance dropped: 0.5826
False compensation slope: 20.775 1/eV
Absolute rate error, alternative case: 0.0010 nm/cycle
Weighted mean x: 19.805 1/eV, or 585.93 K
Weighted fit, correlation at plain mean x: -0.8222
Unweighted fit, absolute errors, at mean x: -0.8264
Shared thermometer error: 2.0 K
Its shift of ln k_ref: 0.0447
Its shift of E: -0.0043 eV
Correlation at mean x with thermometer error: -0.1777
Ceiling on removal: 0.30 nm/cycle
Fitted barrier with ceiling: 0.5282 eV
Barrier shift from ceiling: -0.0718 eV
Largest log misfit from ceiling: 0.0218
Barrier shift from prefactor proportional to T: 0.0481 eV
Bias of mean log rate from 5% rate noise: -0.00125
PASS
```
